## Appendix: Plateau pressure and plateau enthalpy at a wüstite–magnetite boundary

### Problem

A model oxide pair of the wüstite–magnetite kind has phases W (near MO) and N (near M$_3$O$_4$), both of variable composition $r=\mathrm{O/M}$. They coexist with ideal O$_2$ gas of pressure $p$. The total pressure on the solids is fixed, and $\ln p$ means $\ln(p/p^\circ)$ with $p^\circ=1$ bar.

All extensive quantities are per mole of metal atoms. The enthalpy and entropy of formation from metal and O$_2$ at the same temperature and $p^\circ$ are, for $i=$ W, N,

$$H_i=h_i+\eta_i(r-r_i)+\tfrac12 b_i(r-r_i)^2,\qquad S_i=s_i+\sigma_i(r-r_i).$$

The parameters are assumed, and independent of temperature:

| Parameter | W | N |
|---|---|---|
| $r_i$ | 1.1 | 4/3 |
| $h_i$ (kJ/mol) | −290 | −365 |
| $s_i$ (J/(mol K)) | −72 | −102 |
| $\eta_i$ (kJ/mol) | −270 | −275 |
| $\sigma_i$ (J/(mol K)) | −80 | −100 |
| $b_i$ (kJ/mol) | 400 | 4000 |

Find the phase limits $r_\alpha$ (of W) and $r_\beta$ (of N) and the plateau pressure at 1300 K and 1200 K. Verify the equal-area rule at 1300 K, and find the slope of $\ln p_{\rm plateau}$ against $1/T$.

### Solution

**Equal areas.** Let $G_i=H_i-TS_i$. With formation quantities, the chemical potential of O, counted from $\tfrac12$O$_2$ at $p^\circ$, is

$$\mu=\left(\frac{\partial G}{\partial r}\right)_T=\tfrac12RT\ln p .$$

Coexistence requires a common tangent of slope $\mu^*=\tfrac12RT\ln p_{\rm plateau}$:

$$G_N(r_\beta)-G_W(r_\alpha)=\mu^*(r_\beta-r_\alpha).$$

Follow W from $r_\alpha$ to the composition $r_0$ at which $G_W=G_N$, then N from $r_0$ to $r_\beta$. Since $G$ is continuous on this path, its change is $\int\mu\,dr$. Subtracting the tangent condition and dividing by $\tfrac12RT$ gives

$$\int_{r_\alpha}^{r_\beta}(\ln p-\ln p_{\rm plateau})\,dr=0,$$

where $\ln p$ changes branch at $r_0$.

**Phase limits.** Let $a_i=\eta_i-T\sigma_i$, $z=\mu^*-a_W$, $d=a_N-a_W$ and $\Delta=r_N-r_W$. Setting each slope equal to $\mu^*$ gives

$$r_\alpha=r_W+\frac{z}{b_W},\qquad r_\beta=r_N+\frac{z-d}{b_N}.$$

The tangent condition then becomes $Az^2-Bz+C=0$ with

$$A=\tfrac12\left(\frac1{b_W}-\frac1{b_N}\right),\qquad B=\Delta-\frac d{b_N},$$

$$C=(h_N-h_W)-T(s_N-s_W)-a_W\Delta-\frac{d^2}{2b_N}.$$

Because $r_\beta-r_\alpha=B-2Az$ must be positive and $A>0$, the required root is

$$z=\frac{B-\sqrt{B^2-4AC}}{2A}.$$

At 1300 K, $a_W=$ −166.00 kJ/mol and $d=$ 21.000 kJ/mol. The coefficients are $A=$ 0.0011250 mol/kJ, $B=$ 0.22808 and $C=$ 2.6782 kJ/mol. Hence $z=$ 12.515 kJ/mol and $\mu^*=$ −153.49 kJ/mol. The same steps at 1200 K complete the table:

| Quantity | 1200 K | 1300 K |
|---|---|---|
| $r_\alpha$ | 1.1176 | 1.1313 |
| $r_\beta$ | 1.3303 | 1.3312 |
| $\ln p_{\rm plateau}$ | −33.466 | −28.400 |
| $p_{\rm plateau}$ (bar) | 2.92 × 10⁻¹⁵ | 4.63 × 10⁻¹³ |

The oxygen-rich limit of W moves to larger $r$ on heating.

**Area check.** At 1300 K the Gibbs curves cross at $r_0=$ 1.2832. The integral of $\ln p-\ln p_{\rm plateau}$ is 0.8538 along W and −0.8538 along N, so the sum vanishes.

**Plateau enthalpy.** Write $\delta X=X_N(r_\beta)-X_W(r_\alpha)$ and $\delta r=r_\beta-r_\alpha$. Along the boundary both limits move, but both have $\partial G/\partial r=\mu^*$. Therefore

$$d(\delta G)=-\delta S\,dT+\mu^*d(\delta r).$$

Differentiating $\delta G=\mu^*\delta r$ and comparing gives $d\mu^*/dT=-\delta S/\delta r$: the shifts of the limits cancel. Thus

$$\frac{d(\mu^*/T)}{d(1/T)}=\mu^*-T\frac{d\mu^*}{dT}=\frac{\delta H}{\delta r},$$

$$R\frac{d\ln p_{\rm plateau}}{d(1/T)}=\frac{2\,\delta H}{\delta r}.$$

If $H$ is instead counted on an absolute scale, $\delta H$ gains $\tfrac12\delta r\,H(\mathrm{O_2})$, and the right-hand side reads $2\,\delta H/\delta r-H(\mathrm{O_2})$.

At 1300 K, $H_W(r_\alpha)=$ −298.25 kJ/mol and $H_N(r_\beta)=$ −364.41 kJ/mol. The slope is

$$R\frac{d\ln p_{\rm plateau}}{d(1/T)}=\frac{2(H_N-H_W)}{r_\beta-r_\alpha}=−661.8\ \text{kJ per mol O}_2 .$$

Recomputing the plateau 1 K above and 1 K below gives a difference quotient of −661.8 kJ per mol O$_2$. At 1200 K the slope is −653.1 kJ per mol O$_2$. The plot of $\ln p_{\rm plateau}$ against $1/T$ is therefore curved, although every parameter is constant.

**Average over the gap.** Integrating the partial enthalpy $\partial H/\partial r$ along the same path gives

$$\frac{\delta H}{\delta r}=\frac1{\delta r}\left[\int_{r_\alpha}^{r_\beta}\frac{\partial H}{\partial r}\,dr+H_N(r_0)-H_W(r_0)\right].$$

Here the change of structure at $r_0$ contributes $H_N(r_0)-H_W(r_0)=$ −13.4 kJ/mol. For a single smooth Gibbs curve across the gap this term is absent, and $\delta H/\delta r$ is the plain average of the partial enthalpy.